# The Rashba gas: bands, density of states, and current-induced spin: test program

```python
"""Rashba two-dimensional electron gas: bands, density of states, spins, response.

H = hbar^2 k^2/(2m) + alpha (sigma_x k_y - sigma_y k_x), alpha > 0.
k_R = m alpha/hbar^2, E_R = hbar^2 k_R^2/(2m), q(E) = k_R sqrt(1 + E/E_R).
Results under test:
  energies      hbar^2 k^2/(2m) + s alpha k, s = +1 or -1
  spin          <sigma> = s (sin phi, -cos phi, 0), phi = angle of k
  states        g = m/(pi hbar^2) for E > 0,
                g = m/(pi hbar^2) sqrt(E_R/(E + E_R)) for -E_R < E < 0
  spin density  S_y = -e F tau min(k_R, q)/(4 pi) in a field F along +x
for electrons of charge -e with one relaxation time tau and a branch splitting
large compared with hbar/tau. S is spin angular momentum per area.
"""
import numpy as np
from scipy.constants import hbar, e, m_e
from scipy.integrate import quad
from scipy.special import expit

MEV = 1e-3 * e
NM = 1e-9
mass = 0.3 * m_e
alpha = 0.1 * e * NM
tau = 1e-12
field = 1000.0
k_R = mass * alpha / hbar**2
E_R = hbar**2 * k_R**2 / (2 * mass)
g_flat = mass / (np.pi * hbar**2)

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def hamiltonian(kx, ky, zeeman=0.0):
    """2x2 matrices in joule; zeeman multiplies sigma_y."""
    kx, ky = np.asarray(kx, float), np.asarray(ky, float)
    kinetic = hbar**2 * (kx**2 + ky**2) / (2 * mass)
    return (kinetic[..., None, None] * np.eye(2)
            + (alpha * ky)[..., None, None] * SIGMA[0]
            + (zeeman - alpha * kx)[..., None, None] * SIGMA[1])


def branch_energy(kx, ky, s, zeeman=0.0):
    kinetic = hbar**2 * (kx**2 + ky**2) / (2 * mass)
    return kinetic + s * np.hypot(alpha * ky, zeeman - alpha * kx)


def q_of(energy):
    return k_R * np.sqrt(1 + energy / E_R)


def dos(energy):
    return g_flat if energy > 0 else g_flat * np.sqrt(E_R / (energy + E_R))


def dos_upper(energy):
    return 0.5 * g_flat * (1 - k_R / q_of(energy))


# Energies and spins from diagonalization at random wave vectors
rng = np.random.default_rng(4)
kx_r, ky_r = rng.uniform(-2.5, 2.5, (2, 200)) * k_R
phi_r = np.arctan2(ky_r, kx_r)
k_r = np.hypot(kx_r, ky_r)
values, vectors = np.linalg.eigh(hamiltonian(kx_r, ky_r))
for column, s in ((0, -1), (1, 1)):
    formula = hbar**2 * k_r**2 / (2 * mass) + s * alpha * k_r
    assert np.allclose(values[:, column], formula, rtol=0, atol=1e-10 * E_R)
    v = vectors[:, :, column]
    spin = np.einsum('na,iab,nb->ni', v.conj(), SIGMA, v).real
    expected = s * np.stack([np.sin(phi_r), -np.cos(phi_r), 0 * phi_r], axis=1)
    assert np.allclose(spin, expected, atol=1e-9)
b_test = 0.5 * E_R
values_b = np.linalg.eigvalsh(hamiltonian(kx_r, ky_r, b_test))
for column, s in ((0, -1), (1, 1)):
    assert np.allclose(values_b[:, column],
                       branch_energy(kx_r, ky_r, s, b_test),
                       rtol=0, atol=1e-10 * E_R)

# Ring of minima, located on a fine radial scan of diagonalized matrices
k_scan = np.linspace(0, 3 * k_R, 30001)
lower_scan = np.linalg.eigvalsh(hamiltonian(k_scan, 0 * k_scan))[:, 0]
assert abs(k_scan[lower_scan.argmin()] / k_R - 1) < 2e-4
assert abs(lower_scan.min() / E_R + 1) < 1e-6

# Fermi radii and radial slopes
fermi_levels = np.array([-10.0, 30.0, 60.0]) * MEV
for E_F in fermi_levels:
    q = q_of(E_F)
    if E_F > 0:
        circles = [(q + k_R, 0, 1), (q - k_R, 1, 1)]
    else:
        circles = [(k_R + q, 0, 1), (k_R - q, 0, -1)]
    for radius, column, sign in circles:
        step = 1e-4 * k_R
        ks = np.array([radius - step, radius, radius + step])
        en = np.linalg.eigvalsh(hamiltonian(ks, 0 * ks))[:, column]
        assert abs(en[1] - E_F) < 1e-9 * E_R
        slope = (en[2] - en[0]) / (2 * step)
        assert abs(slope / (sign * hbar**2 * q / mass) - 1) < 1e-6

# Density of states by counting points of a square k lattice
spacing = 0.003 * k_R
axis = np.arange(-2.6 * k_R, 2.6 * k_R, spacing) + 0.3137 * spacing
KX, KY = np.meshgrid(axis, axis + 0.2711 * spacing)
cell = spacing**2 / (4 * np.pi**2)
lower, upper = branch_energy(KX, KY, -1), branch_energy(KX, KY, 1)


def count(energies, low, high):
    return cell * np.count_nonzero((energies > low) & (energies < high))


count_errors = []
for low, high in ((-1.0, -0.9), (-0.6, -0.4), (0.1, 0.4), (0.5, 1.0)):
    counted = (count(lower, low * E_R, high * E_R)
               + count(upper, low * E_R, high * E_R))
    integral = E_R * quad(lambda x: dos(x * E_R), low, high)[0]
    count_errors.append(abs(counted / integral - 1))
assert max(count_errors) < 5e-3
upper_count = count(upper, 0.5 * E_R, 1.0 * E_R)
upper_integral = E_R * quad(lambda x: dos_upper(x * E_R), 0.5, 1.0)[0]
assert abs(upper_count / upper_integral - 1) < 1e-2

# Edge law: number of states within w of the bottom, for w and 4w.
# A degenerate ring gives sqrt(w); a Zeeman term leaves one point and gives w.
w = 0.005 * E_R
ring_ratio = count(lower, -2 * E_R, -E_R + 4 * w) / count(lower, -2 * E_R, -E_R + w)
lower_b = branch_energy(KX, KY, -1, b_test)
bottom_b = -E_R - b_test
assert 0 <= lower_b.min() - bottom_b < 1e-3 * E_R
point_ratio = (count(lower_b, 2 * bottom_b, bottom_b + 4 * w)
               / count(lower_b, 2 * bottom_b, bottom_b + w))
assert abs(ring_ratio - 2) < 0.03
assert abs(point_ratio - 4) < 0.2
del KX, KY, lower, upper, lower_b

# Steady state of the full density matrix in the field, including precession
kT = 0.2 * MEV
dk = 2e-4 / NM
radial = np.arange(0.5 * dk, 1.4 / NM, dk)
angles = 2 * np.pi * np.arange(12) / 12 + 0.1
RAD, ANG = [a.ravel() for a in np.meshgrid(radial, angles, indexing='ij')]
PX, PY = RAD * np.cos(ANG), RAD * np.sin(ANG)
weight = RAD * dk * (2 * np.pi / 12) / (4 * np.pi**2)


def equilibrium(kx, ky, E_F):
    """Trace and spin vector of the Fermi function of the matrix H."""
    en, vec = np.linalg.eigh(hamiltonian(kx, ky))
    occ = expit((E_F - en) / kT)
    rho = np.einsum('nas,ns,nbs->nab', vec, occ, vec.conj())
    return (np.einsum('naa->n', rho).real,
            np.einsum('iab,nba->ni', SIGMA, rho).real)


def steady_state(E_F, time):
    """Carrier density, spin density vector and current density."""
    n0, _ = equilibrium(PX, PY, E_F)
    h = 1e-5 / NM
    n_p, s_p = equilibrium(PX + h, PY, E_F)
    n_m, s_m = equilibrium(PX - h, PY, E_F)
    shift = e * field * time / hbar
    dn = shift * (n_p - n_m) / (2 * h)
    source = shift * (s_p - s_m) / (2 * h)
    ox, oy = 2 * alpha * PY / hbar, -2 * alpha * PX / hbar
    cross = np.zeros((len(PX), 3, 3))
    cross[:, 0, 2], cross[:, 1, 2] = oy, -ox
    cross[:, 2, 0], cross[:, 2, 1] = -oy, ox
    ds = np.linalg.solve(np.eye(3) - time * cross, source[:, :, None])[:, :, 0]
    spin_density = 0.5 * hbar * (weight @ ds)
    current = -e * (weight @ (hbar * PX / mass * dn - alpha / hbar * ds[:, 1]))
    return weight @ n0, spin_density, current


def response_formulas(E_F):
    q = q_of(E_F)
    density = (q**2 + k_R**2) / (2 * np.pi) if E_F > 0 else k_R * q / np.pi
    s_y = -e * field * tau * min(k_R, q) / (4 * np.pi)
    current = e**2 * field * tau * q * max(k_R, q) / (2 * np.pi * mass)
    return density, s_y, current


numerical = []
for E_F in fermi_levels:
    n_num, s_num, j_num = steady_state(E_F, tau)
    n_f, s_f, j_f = response_formulas(E_F)
    assert abs(n_num / n_f - 1) < 1e-3
    assert abs(s_num[1] / s_f - 1) < 1e-3
    assert abs(j_num / j_f - 1) < 1e-3
    assert max(abs(s_num[0]), abs(s_num[2])) < 1e-5 * abs(s_f)
    numerical.append((n_num, s_num[1], j_num))
# Below the crossing, in this model with one constant tau for all states: half
# the Drude conductivity, and fixed spin per current. Neither is general: for
# point impurities both depend on the Fermi level.
n_b, s_b, j_b = numerical[0]
drude_fraction = j_b / (n_b * e**2 * field * tau / mass)
spin_current_ratio = s_b / j_b
assert abs(drude_fraction - 0.5) < 1e-3
assert abs(spin_current_ratio / (-hbar**2 / (2 * e * alpha)) - 1) < 1e-3
# Short relaxation time: the splitting no longer exceeds hbar/tau by much
tau_short = 1e-14
s_short = steady_state(fermi_levels[1], tau_short)[1][1]
ratio_short = s_short / (response_formulas(fermi_levels[1])[1] * tau_short / tau)
ratio_long = numerical[1][1] / response_formulas(fermi_levels[1])[1]
assert ratio_short < 0.9

print(f"effective mass: {mass / m_e:.2f} electron masses")
print(f"alpha: {alpha / (e * NM):.3f} eV nm")
print(f"relaxation time: {tau * 1e12:.2f} ps; field: {field:.0f} V/m")
print(f"k_R: {k_R * NM:.4f} nm^-1")
print(f"E_R: {E_R / MEV:.3f} meV")
print(f"shift of distribution e F tau/hbar: {e * field * tau / hbar * NM:.6f} nm^-1")
print(f"hbar/tau: {hbar / tau / MEV:.4f} meV")
g_unit = MEV * NM**2
print(f"flat density of states: {g_flat * g_unit:.6f} meV^-1 nm^-2")
for x in (0.01, 0.25):
    print(f"g at {x:.2f} E_R above the bottom: "
          f"{dos((x - 1) * E_R) * g_unit:.6f} meV^-1 nm^-2")
print(f"largest relative error of g in lattice count: {max(count_errors):.1e}")
print(f"states within 4w / within w of bottom, ring: {ring_ratio:.3f}")
print(f"same ratio with Zeeman term of 0.5 E_R: {point_ratio:.3f}")
v_x = np.linalg.eigh(hamiltonian(k_R, 0.0))[1]
for column, name in ((0, "lower"), (1, "upper")):
    v = v_x[:, column]
    sy = (v.conj() @ SIGMA[1] @ v).real
    print(f"<sigma_y> for k along +x, {name} branch: {sy:+.3f}")
for E_F, (n_num, s_num, j_num) in zip(fermi_levels, numerical):
    q = q_of(E_F)
    n_f, s_f, j_f = response_formulas(E_F)
    small = abs(q - k_R)
    print(f"--- Fermi level: {E_F / MEV:.1f} meV")
    print(f"q: {q * NM:.4f} nm^-1; Fermi radii: {small * NM:.4f}, "
          f"{(q + k_R) * NM:.4f} nm^-1")
    print(f"density of states: {dos(E_F) * g_unit:.6f} meV^-1 nm^-2")
    print(f"splitting 2 alpha k on small circle: {2 * alpha * small / MEV:.2f} meV")
    print(f"carrier density: {n_f * NM**2:.5f} nm^-2")
    print(f"S_y/hbar, formula: {s_f / hbar * NM**2:.4e} nm^-2")
    print(f"S_y/hbar, density matrix: {s_num / hbar * NM**2:.4e} nm^-2")
    print(f"polarisation 2 S_y/(hbar n): {2 * s_f / (hbar * n_f):.4e}")
    print(f"current density, formula: {j_f:.4f} A/m")
    print(f"current density, density matrix: {j_num:.4f} A/m")
print("--- Further results of the density matrix")
print(f"j/(n e^2 F tau/m) at -10 meV: {drude_fraction:.4f}")
print(f"S_y/j at -10 meV: {spin_current_ratio:.4e} J s/(A m)")
print(f"S_y numerical/formula at 30 meV, tau 1 ps: {ratio_long:.5f}")
print(f"S_y numerical/formula at 30 meV, tau 0.01 ps: {ratio_short:.4f}")
print("all assertions hold")
```

Printed output:

```
effective mass: 0.30 electron masses
alpha: 0.100 eV nm
relaxation time: 1.00 ps; field: 1000 V/m
k_R: 0.3937 nm^-1
E_R: 19.685 meV
shift of distribution e F tau/hbar: 0.001519 nm^-1
hbar/tau: 0.6582 meV
flat density of states: 0.001253 meV^-1 nm^-2
g at 0.01 E_R above the bottom: 0.012532 meV^-1 nm^-2
g at 0.25 E_R above the bottom: 0.002506 meV^-1 nm^-2
largest relative error of g in lattice count: 1.1e-04
states within 4w / within w of bottom, ring: 2.000
same ratio with Zeeman term of 0.5 E_R: 4.002
<sigma_y> for k along +x, lower branch: +1.000
<sigma_y> for k along +x, upper branch: -1.000
--- Fermi level: -10.0 meV
q: 0.2762 nm^-1; Fermi radii: 0.1175, 0.6699 nm^-1
density of states: 0.001787 meV^-1 nm^-2
splitting 2 alpha k on small circle: 23.51 meV
carrier density: 0.03461 nm^-2
S_y/hbar, formula: -3.3387e-05 nm^-2
S_y/hbar, density matrix: -3.3376e-05 nm^-2
polarisation 2 S_y/(hbar n): -1.9295e-03
current density, formula: 1.6254 A/m
current density, density matrix: 1.6253 A/m
--- Fermi level: 30.0 meV
q: 0.6255 nm^-1; Fermi radii: 0.2318, 1.0192 nm^-1
density of states: 0.001253 meV^-1 nm^-2
splitting 2 alpha k on small circle: 46.36 meV
carrier density: 0.08693 nm^-2
S_y/hbar, formula: -4.7598e-05 nm^-2
S_y/hbar, density matrix: -4.7596e-05 nm^-2
polarisation 2 S_y/(hbar n): -1.0950e-03
current density, formula: 5.8486 A/m
current density, density matrix: 5.8488 A/m
--- Fermi level: 60.0 meV
q: 0.7921 nm^-1; Fermi radii: 0.3984, 1.1858 nm^-1
density of states: 0.001253 meV^-1 nm^-2
splitting 2 alpha k on small circle: 79.68 meV
carrier density: 0.12453 nm^-2
S_y/hbar, formula: -4.7598e-05 nm^-2
S_y/hbar, density matrix: -4.7597e-05 nm^-2
polarisation 2 S_y/(hbar n): -7.6445e-04
current density, formula: 9.3801 A/m
current density, density matrix: 9.3801 A/m
--- Further results of the density matrix
j/(n e^2 F tau/m) at -10 meV: 0.5001
S_y/j at -10 meV: -2.1656e-21 J s/(A m)
S_y numerical/formula at 30 meV, tau 1 ps: 0.99995
S_y numerical/formula at 30 meV, tau 0.01 ps: 0.7305
all assertions hold
```
